**Hard-gap contact with subgap conductance above its normal-state value**

For one spin-degenerate mode of normal-state transmission $T$, the program tests $G_S/G_N=2T/(2-T)^2$ at zero bias, where $G_S$ and $G_N=(2e^2/h)T$ are the conductances with the lead superconducting and normal. It solves a lattice Bogoliubov-de Gennes scattering problem and asserts that the isolated superconducting lead has no density of states at the sampled subgap energies. It also asserts agreement with the derived spectra below and above the gap; the largest error over 20 cases is $1.8\times10^{-4}$ in units of $2e^2/h$. The lattice threshold for $G_S>G_N$ is $T=0.7640$, against $3-\sqrt5=0.7639$. Further assertions cover Dynes broadening $\Gamma$, the reversal of its effect near $T=0.828$, the hard and soft tunnel limits, the decay of leaked states and the phase from a normal spacer. For $T=0.95$ and a gap of 0.20 meV, the output gives $G_N=73.61$ µS and $G_S(0)=126.85$ µS, a ratio of 1.72. The last part sizes the effects of temperature, residual broadening, low Fermi energy, contact length and series resistance.

## Program and output

```python
"""
Result under test: a one-mode contact to a HARD-gap superconductor has
  G_S/G_N = 2 T/(2-T)^2 at zero bias, above 1 when T > 3 - sqrt(5).
T: normal-state transmission; R = 1-T; G_N = (2e^2/h) T.
g: conductance in units of 2e^2/h; e = E/gap; gamma = Dynes broadening/gap.
Independent road: lattice Bogoliubov-de Gennes scattering, hopping = 1.
The superconducting lead is built by numerical decimation, and the
reflection probabilities follow from the contact Green function.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq

TZ = np.diag([1.0, -1.0])
TX = np.array([[0.0, 1.0], [1.0, 0.0]])
ONE = np.eye(2)
inv = np.linalg.inv
GAP = 2e-4       # lattice gap, far below the Fermi energy
MU = -1.0        # Fermi wavevector pi/3, Fermi velocity sqrt(3)


# ---------- derived closed forms ----------
def g_subgap(e, T, theta=0.0):
    """theta: electron-hole phase gathered in a normal spacer."""
    phi = np.arccos(e)
    return 2*T**2/(T**2 + 4*(1-T)*np.sin(phi-theta)**2)


def g_above(e, T):
    return 2*T*e/(T*e + (2-T)*np.sqrt(e**2-1))


def g_soft_zero(T, gamma):
    B = (np.sqrt(1+gamma**2)-gamma)**2
    R = 1-T
    return T*(1+B)*(1-R*B)/(1+R*B)**2


def ratio_zero(T):
    return 2*T/(2-T)**2


# ---------- lattice calculation ----------
def normal_surface(E, mu):
    x = np.array([E+mu, E-mu])
    return np.diag((x-1j*np.sqrt(4-x**2))/2)


def super_surface(z, gap, mu):
    """Surface Green function of a semi-infinite superconductor."""
    bulk = (-mu*TZ + gap*TX).astype(complex)
    surface = bulk.copy()
    a = (-TZ).astype(complex)
    b = a.copy()
    for _ in range(70):
        g = inv(z*ONE-bulk)
        agb, bga = a@g@b, b@g@a
        surface = surface+agb
        bulk = bulk+agb+bga
        a, b = a@g@a, b@g@b
        if np.abs(a).max()+np.abs(b).max() < 1e-15:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return inv(z*ONE-surface)


def complex_energy(E, gap, soft=0.0):
    # a small imaginary part selects outgoing waves above the gap
    return E+1j*(soft+(0.0 if abs(E) < gap else 1e-9))


def lattice_g(E, link, gap, mu=MU, soft=0.0, spacer=0):
    if gap == 0:
        right = normal_surface(E, mu)
    else:
        right = super_surface(complex_energy(E, gap, soft), gap, mu)
    for _ in range(spacer):
        right = inv(E*ONE+mu*TZ-TZ@right@TZ)
    left = normal_surface(E, mu)
    G = inv(E*ONE+mu*TZ-left-link**2*TZ@right@TZ)
    width = -2*np.diag(left).imag
    r_ee = 1j*width[0]*G[0, 0]-1
    andreev = width[0]*width[1]*abs(G[1, 0])**2
    return 1-abs(r_ee)**2+andreev


def link_for(T, mu=MU):
    return brentq(lambda w: lattice_g(0.0, w, 0, mu)-T, 1e-4, 1.0,
                  xtol=1e-14)


# Hard gap of the isolated lead, and BCS density above it
normal_dos = -normal_surface(0.0, MU)[0, 0].imag


def lead_dos(e):
    z = complex_energy(e*GAP, GAP)
    return -super_surface(z, GAP, MU)[0, 0].imag/normal_dos


dos_inside = max(abs(lead_dos(e)) for e in (0.0, 0.5, 0.9))
assert dos_inside < 1e-8
for e in (1.2, 2.0):
    assert abs(lead_dos(e)-e/np.sqrt(e*e-1)) < 5e-3

# Spectra below and above the gap, from opaque to open contacts
worst = 0.0
for T in (0.1, 0.5, 0.8, 0.95):
    w = link_for(T)
    for e in (0.0, 0.5, 0.9, 1.2, 2.0):
        formula = g_subgap(e, T) if e < 1 else g_above(e, T)
        worst = max(worst, abs(lattice_g(e*GAP, w, GAP)-formula))
assert worst < 2e-3

# Threshold for enhancement, found on the lattice
T_cross = brentq(lambda T: lattice_g(0.0, link_for(T), GAP)-T, 0.6, 0.9)
assert abs(T_cross-(3-np.sqrt(5))) < 1e-3
w95 = link_for(0.95)
assert all(lattice_g(e*GAP, w95, GAP) > 0.95
           for e in np.linspace(0, 0.98, 15))

# Dynes softness: size of its effect and reversal of its sign
for T in (0.1, 0.5, 0.95):
    for gamma in (0.1, 0.5):
        value = lattice_g(0.0, link_for(T), GAP, soft=gamma*GAP)
        assert abs(value-g_soft_zero(T, gamma)) < 2e-3


def softness_change(T):
    w = link_for(T)
    return (lattice_g(0.0, w, GAP, soft=1e-3*GAP)
            - lattice_g(0.0, w, GAP))


assert softness_change(0.7) > 0 > softness_change(0.95)
T_reverse = brentq(softness_change, 0.7, 0.95)
assert abs(T_reverse-(2*np.sqrt(2)-2)) < 5e-3

# Tunnel limits separate hard from soft
T_small = 1e-3
w = link_for(T_small)
hard_tunnel = lattice_g(0.0, w, GAP)/T_small
soft_tunnel = lattice_g(0.0, w, GAP, soft=0.1*GAP)/T_small
assert abs(hard_tunnel/(T_small/2)-1) < 0.01
assert abs(soft_tunnel/(0.1/np.sqrt(1.01))-1) < 0.01

# Electron-hole phase gathered in a normal spacer
sites = 3000
theta = 2*0.5*GAP*sites/np.sqrt(3)
spacer_g = lattice_g(0.5*GAP, link_for(0.5), GAP, spacer=sites)
assert abs(spacer_g-g_subgap(0.5, 0.5, theta)) < 2e-3


# Leakage of normal-lead states into the superconductor
def leakage_exponent(e, gap=0.01, start=90, shift=174):
    E = e*gap
    H = -MU*TZ+gap*TX
    right = super_surface(E+0j, gap, MU)
    left_sigma = w95**2*TZ@normal_surface(E, MU)@TZ
    dos = []
    for _ in range(start+shift+3):
        G = inv(E*ONE-H-left_sigma-TZ@right@TZ)
        dos.append(-G[0, 0].imag)
        left_sigma = TZ@inv(E*ONE-H-left_sigma)@TZ
    near = np.mean(dos[start:start+3])
    far = np.mean(dos[start+shift:start+shift+3])
    xi = np.sqrt(3)/(gap*np.sqrt(1-e*e))
    return np.log(near/far)*xi/shift


leak = leakage_exponent(0.0)
assert abs(leak-2) < 0.03

# ---------- worked example ----------
gap_meV, T, temperature = 0.2, 0.95, 0.05
fermi_meV, mass, length_nm = 5.0, 0.03, 100.0
series_ohm, residual_gamma = 200.0, 0.01
G0 = 2*sc.e**2/sc.h*1e6
kT = sc.k*temperature/sc.e*1e3
GN, GS = G0*T, G0*g_subgap(0.0, T)


def spectrum(energy_meV):
    e = np.abs(energy_meV)/gap_meV
    return np.where(e < 1, g_subgap(np.minimum(e, 1), T),
                    g_above(np.maximum(e, 1), T))


def thermal_g(bias_meV):
    x = np.linspace(-35, 35, 40001)
    weight = 1/(4*np.cosh(x/2)**2)
    return trapezoid(spectrum(bias_meV+kT*x)*weight, x)


print("LATTICE CHECKS")
print(f"largest subgap density / normal: {dos_inside:.1e}")
print(f"largest error in g, 20 cases: {worst:.1e}")
print(f"lattice g at T=0.95, E=0: {lattice_g(0, w95, GAP):.4f}")
print(f"threshold T: lattice {T_cross:.4f}, formula {3-5**.5:.4f}")
print(f"softness reversal T: lattice {T_reverse:.4f},",
      f"formula {2*2**.5-2:.4f}")
print(f"leakage exponent times xi (expected 2): {leak:.3f}")
print(f"T=0.001 ratio, hard gap: {hard_tunnel:.3e}")
print(f"T=0.001 ratio, Gamma/gap=0.1: {soft_tunnel:.4f}")
print("EXAMPLE INPUTS")
print(f"gap: {gap_meV:.2f} meV; transmission T: {T:.2f}")
print(f"temperature: {temperature:.2f} K; kT: {kT:.5f} meV")
print(f"Fermi energy: {fermi_meV:.1f} meV; mass: {mass:.2f} m_e")
print(f"normal length: {length_nm:.0f} nm")
print(f"series resistance: {series_ohm:.0f} ohm")
print("EXAMPLE RESULTS, ZERO TEMPERATURE")
print(f"2e^2/h: {G0:.3f} uS")
print(f"G_N: {GN:.2f} uS; G_S(0): {GS:.2f} uS")
print(f"G_S(0)/G_N: {GS/GN:.4f}")
print(f"Andreev probability at E=0: {g_subgap(0.0, T)/2:.4f}")
for energy in (0.1, 0.2, 0.4, 1.0):
    g = float(spectrum(energy))
    print(f"E={energy:.1f} meV: G={G0*g:.2f} uS, G/G_N={g/T:.4f}")
half = T/2
print(f"two modes, T={half:.3f} each: G_N={2*G0*half:.2f} uS,",
      f"G_S={2*G0*g_subgap(0.0, half):.2f} uS")
print(f"their G_S/G_N: {ratio_zero(half):.4f}")
r = ratio_zero(0.5)
false_gamma = r/np.sqrt(1-r*r)
print(f"hard gap at T=0.5: G_S/G_N={r:.4f}")
print(f"false Gamma from tunnel reading: {false_gamma*gap_meV:.4f} meV")
print("CLOSING THE CONTACT: G_S/G_N, hard and Gamma/gap=0.1")
for t in (0.95, 0.80, 0.50, 0.20, 0.02):
    print(f"T={t:.2f}: hard {ratio_zero(t):.4f},",
          f"soft {g_soft_zero(t, 0.1)/t:.4f}")

print("NEGLECTED EFFECTS")
for bias in (0.0, 0.1):
    change = 100*(thermal_g(bias)/float(spectrum(bias))-1)
    print(f"thermal change at {bias:.1f} mV: {change:.4f} %")
soft_change = 100*(g_soft_zero(T, residual_gamma)/g_subgap(0.0, T)-1)
print(f"Gamma={residual_gamma*gap_meV:.4f} meV changes G_S(0):",
      f"{soft_change:.3f} %")
# Same low Fermi energy on both sides, near the bottom of the band
low_mu = -1.8
low_gap = gap_meV/fermi_meV*(2+low_mu)
w_low = link_for(T, low_mu)
print(f"gap/Fermi energy: {gap_meV/fermi_meV:.3f}")
for e in (0.0, 0.5):
    g = lattice_g(e*low_gap, w_low, low_gap, low_mu)
    print(f"low Fermi energy, E={e*gap_meV:.1f} meV:",
          f"{100*(g/g_subgap(e, T)-1):.3f} %")
velocity = np.sqrt(2*fermi_meV*1e-3*sc.e/(mass*sc.m_e))
phase = 2*0.1e-3*sc.e*length_nm*1e-9/(sc.hbar*velocity)
e_bias = 0.1/gap_meV
length_change = 100*(g_subgap(e_bias, T, phase)/g_subgap(e_bias, T)-1)
print(f"Fermi velocity: {velocity:.3e} m/s")
print(f"length phase at 0.1 meV: {phase:.4f} rad")
print(f"length change of G at 0.1 meV: {length_change:.3f} %")
GS_measured = GS/(1+GS*1e-6*series_ohm)
GN_measured = GN/(1+GN*1e-6*series_ohm)
print(f"with series resistance: G_S={GS_measured:.2f} uS,",
      f"G_N={GN_measured:.2f} uS")
print(f"measured ratio: {GS_measured/GN_measured:.4f}")
print("verified")
```

Running it gives:

```
LATTICE CHECKS
largest subgap density / normal: 0.0e+00
largest error in g, 20 cases: 1.8e-04
lattice g at T=0.95, E=0: 1.6370
threshold T: lattice 0.7640, formula 0.7639
softness reversal T: lattice 0.8284, formula 0.8284
leakage exponent times xi (expected 2): 2.000
T=0.001 ratio, hard gap: 5.004e-04
T=0.001 ratio, Gamma/gap=0.1: 0.1000
EXAMPLE INPUTS
gap: 0.20 meV; transmission T: 0.95
temperature: 0.05 K; kT: 0.00431 meV
Fermi energy: 5.0 meV; mass: 0.03 m_e
normal length: 100 nm
series resistance: 200 ohm
EXAMPLE RESULTS, ZERO TEMPERATURE
2e^2/h: 77.481 uS
G_N: 73.61 uS; G_S(0): 126.85 uS
G_S(0)/G_N: 1.7234
Andreev probability at E=0: 0.8186
E=0.1 meV: G=132.88 uS, G/G_N=1.8052
E=0.2 meV: G=154.96 uS, G/G_N=2.1053
E=0.4 meV: G=79.18 uS, G/G_N=1.0757
E=1.0 meV: G=74.40 uS, G/G_N=1.0107
two modes, T=0.475 each: G_N=73.61 uS, G_S=30.07 uS
their G_S/G_N: 0.4085
hard gap at T=0.5: G_S/G_N=0.4444
false Gamma from tunnel reading: 0.0992 meV
CLOSING THE CONTACT: G_S/G_N, hard and Gamma/gap=0.1
T=0.95: hard 1.7234, soft 1.6100
T=0.80: hard 1.1111, soft 1.1230
T=0.50: hard 0.4444, soft 0.5407
T=0.20: hard 0.1235, soft 0.2289
T=0.02: hard 0.0102, soft 0.1105
NEGLECTED EFFECTS
thermal change at 0.0 mV: 0.0277 %
thermal change at 0.1 mV: 0.0346 %
Gamma=0.0020 meV changes G_S(0): -0.700 %
gap/Fermi energy: 0.040
low Fermi energy, E=0.0 meV: -1.770 %
low Fermi energy, E=0.1 meV: -1.577 %
Fermi velocity: 2.421e+05 m/s
length phase at 0.1 meV: 0.1255 rad
length change of G at 0.1 meV: 2.242 %
with series resistance: G_S=123.71 uS, G_N=72.54 uS
measured ratio: 1.7055
verified
```
